SOLUTE PROFILE IN THE INITIAL TRANSIENT OF PLANAR SOLIDIFICATION

Question

A straight capillary of uniform cross-section holds a binary alloy melt of uniform solute concentration C0. At time t = 0 a planar solidification front starts from one end and moves at constant speed V. Derive the solute concentration Cs(x) left in the solid at distance x from the starting end, find the length of the initial transient, and use the result to obtain the liquid diffusion coefficient D from a composition reading on an Al–Cu sample.

Premises

P1. Solute moves in the liquid by diffusion alone, with constant D. There is no convection.
P2. There is no diffusion in the solid.
P3. The front stays planar, and the problem is one-dimensional.
P4. At the front, the solid forms with concentration k times that of the adjacent liquid. The distribution coefficient k is constant and 0 < k < 1.
P5. The liquid extends without limit ahead of the front, and its concentration tends to C0 far away.
P6. Solid and liquid have the same uniform mass density. Freezing therefore causes no flow, and concentrations may be stated in mass percent.

Conventions: erf(w) = (2/√π) ∫ from 0 to w of exp(−v²) dv, and erfc(w) = 1 − erf(w). The Laplace transform of f(τ) is ∫ from 0 to ∞ of exp(−sτ) f(τ) dτ.

Solution

(a) Equations in the frame of the front [4 marks]

Let X be the distance from the starting end and z = X − Vt the distance ahead of the front. In the fixed frame, Fick's second law reads ∂C/∂t = D ∂²C/∂X². Writing C as a function of z and t, the chain rule turns the time derivative at fixed X into ∂C/∂t − V ∂C/∂z. Hence

∂C/∂t = D ∂²C/∂z² + V ∂C/∂z, for z > 0.

Let Ci(t) be the liquid concentration at z = 0. In a time dt the front converts a layer of thickness V dt from concentration Ci to kCi. Per unit area it rejects the amount (1 − k) Ci V dt. By P2 this solute can leave only into the liquid, so

−D ∂C/∂z = (1 − k) V Ci, at z = 0.

Introduce the dimensionless quantities

ζ = Vz/D, τ = V²t/D, u = C/C0 − 1.

The front is at x = Vt, so τ = Vx/D also measures the solidified length. The problem becomes

∂u/∂τ = ∂²u/∂ζ² + ∂u/∂ζ,
∂u/∂ζ = −(1 − k)(1 + u) at ζ = 0,
u → 0 as ζ → ∞, and u = 0 at τ = 0.

By P2 the solid keeps the composition with which it formed. The quantity sought is therefore

S(τ) = Cs/C0 = k[1 + u(0, τ)].

(b) Laplace transform [4 marks]

Let U(ζ, s) be the transform of u, with s > 0. Since u vanishes at τ = 0,

U″ + U′ − sU = 0,

where primes denote derivatives with respect to ζ. Trial solutions exp(rζ) require r² + r − s = 0, so r = −1/2 ± q with q = √(s + 1/4). For s > 0 we have q > 1/2, and the upper sign gives growth with ζ, which P5 excludes. Thus

U = A exp(−mζ), m = 1/2 + q.

The transform of the constant 1 is 1/s, so the front condition becomes

−mA = −(1 − k)(1/s + A).

Solving for A, and writing b = k − 1/2 so that m − 1 + k = q + b,

A = (1 − k)/[s(q + b)].

Because s = q² − 1/4 = (q − 1/2)(q + 1/2), partial fractions in q give

A = [(1 − k)/k]/(q − 1/2) + 1/(q + 1/2) − (1/k)/(q + b).

The three coefficients follow from evaluating the remaining factors at q = 1/2, q = −1/2 and q = −b.

(c) Inversion [5 marks]

Each term has the form 1/(√p + a) with p = s + 1/4. The required inverse is found as follows.

The function a exp(−a²τ)/√(πτ) is the derivative of erf(a√τ), and its transform in the variable p is a/√(p + a²). Since erf(0) = 0, the transform of erf(a√τ) is a/[p√(p + a²)]. Multiplying a function by exp(a²τ) replaces p by p − a² in its transform. For p > a², the transform of exp(a²τ) erfc(a√τ) is therefore

1/(p − a²) − a/[(p − a²)√p] = 1/[√p(√p + a)].

The transform of 1/√(πτ) is 1/√p, and 1/√p − a/[√p(√p + a)] = 1/(√p + a). So 1/(√p + a) is the transform of

h(a, τ) = 1/√(πτ) − a exp(a²τ) erfc(a√τ),

for either sign of a. The values needed are a = −1/2, 1/2 and b. All satisfy a² ≤ 1/4 < p when s > 0.

Replacing p by s + 1/4 multiplies the inverse by exp(−τ/4). The coefficients (1 − k)/k, 1 and −1/k add to zero, so the 1/√(πτ) parts cancel. What remains is

u(0, τ) = [(1 − k)/(2k)] erfc(−√τ/2) − (1/2) erfc(√τ/2) + (b/k) exp[−(1/4 − b²)τ] erfc(b√τ).

Now use erfc(−w) = 1 + erf(w), 1/4 − b² = k(1 − k) and 2b = 2k − 1. In k[1 + u(0, τ)] the constant terms add to k + (1 − k)/2 − k/2 = 1/2. The coefficients of erf(√τ/2) add to (1 − k)/2 + k/2 = 1/2. With τ = Vx/D the result is

Cs/C0 = (1/2){1 + erf[√(Vx/D)/2] + (2k − 1) exp[−k(1 − k)Vx/D] erfc[(2k − 1)√(Vx/D)/2]}.

Check at x = 0: the bracket is 1 + 0 + (2k − 1) = 2k, so Cs = kC0, as P4 requires for the first solid.

(d) The profile rises steadily to C0 [3 marks]

The transform of S is k/s + kA, and S(0) = k. The transform of dS/dτ is therefore s(k/s + kA) − k = skA = k(1 − k)/(q + b), which gives

dS/dτ = k(1 − k) exp(−τ/4) h(b, τ).

For b ≤ 0 both parts of h are non-negative and the first is positive, so h > 0. For b > 0, put w = b√τ. In the integral for erfc(w) the variable v exceeds w, so

erfc(w) < (2/√π) ∫ from w to ∞ of (v/w) exp(−v²) dv = exp(−w²)/(w√π).

This gives b exp(b²τ) erfc(b√τ) < 1/√(πτ), and again h > 0. Thus S increases with τ.

From the result in (c),

1 − S = (1/2) erfc(√τ/2) + (1/2)(1 − 2k) exp[−k(1 − k)τ] erfc[(2k − 1)√τ/2].

Since erfc never exceeds 2, both terms vanish as τ → ∞, and S → 1. Each value of S between k and 1 therefore belongs to one value of τ.

(e) Transient length and the small-k form [5 marks]

Define the transient length L as the area of the solute deficit divided by its initial height:

L = ∫ from 0 to ∞ of (C0 − Cs)/(C0 − kC0) dx = (D/V) · [1/(1 − k)] ∫ from 0 to ∞ of (1 − S) dτ.

By (d), 1 − S is bounded by terms that decay exponentially, so its integral is the limit s → 0 of its transform:

1/s − k/s − kA = (1 − k)(q − 1/2)/[s(q + b)] = (1 − k)/[(q + 1/2)(q + b)].

At s = 0, q = 1/2 and q + b = k, so the integral equals (1 − k)/k. Hence, for every k between 0 and 1,

L = D/(kV).

A simpler profile follows from one further assumption: at each instant the liquid has the profile C = C0 + (Ci − C0) exp(−Vz/D). Its excess solute per unit area is (D/V)(Ci − C0), which must equal the deficit of the solid:

(D/V)(Ci − C0) = ∫ from 0 to x of (C0 − Cs) dx′.

Differentiating with respect to x and using Ci = Cs/k gives

[D/(kV)] dCs/dx = C0 − Cs.

With Cs = kC0 at x = 0, the solution is

Cs/C0 = 1 − (1 − k) exp(−kVx/D).

To compare it with the full result, hold y = kVx/D > 0 fixed and let k → 0. Then Vx/D = y/k → ∞, so erf[√(Vx/D)/2] → 1 and erfc[(2k − 1)√(Vx/D)/2] → 2, while exp[−(1 − k)y] → exp(−y). The full result tends to 1 − exp(−y), and so does the simpler profile. The two agree in this limit.

For fixed k < 1/2, the expression for 1 − S in (d) also gives the far tail. Since k(1 − k) < 1/4, the second term outlasts the first, and

1 − S → (1 − 2k) exp[−k(1 − k)Vx/D],

in the sense that the ratio of the two sides tends to 1. The tail decays over the length D/[k(1 − k)V], which is L/(1 − k). It approaches L as k → 0.

(f) Numerical illustration: D from an Al–Cu capillary sample [4 marks]

Consider a model Al–Cu capillary sample that obeys P1 to P6, with Cu as the solute and an assumed distribution coefficient k = 0.15. The conditions and the reading are made up for this exercise:

C0 = 1.00 mass percent Cu
V = 2 × 10⁻⁴ cm/s
Cs = 0.60 mass percent Cu at x = 0.70 cm

The reading gives S = 0.600. This lies between k and 1, so by (d) it fixes one value of τ. Solving the full result of (c) numerically gives

τ = Vx/D = 4.56.

The diffusion coefficient of the model melt is therefore

D = Vx/τ = 3.07 × 10⁻⁵ cm²/s,

and the transient length is

L = D/(kV) = 1.02 cm.

The reading was thus taken within the first transient length.

The simpler profile of (e) can be inverted by hand: τ = (1/k) ln[(1 − k)/(1 − S)] = 5.03. It would give D = 2.79 × 10⁻⁵ cm²/s, which is 9.2 percent below the value from the full result. For this sample the full result is the one to use, and the answer is D = 3.07 × 10⁻⁵ cm²/s.